# Resonant electron capture by a moving ion: the shifted Fermi sphere: a numerical check

```python
"""
RESULT UNDER TEST (atomic units, hbar = m_e = e = 1)
An ion moves with speed v through free electrons filling |q| < kF.
Its level lies k^2/2 above the band bottom in the ion frame.
Resonant capture from filled states is possible iff |v - k| < kF;
resonant loss to empty states is possible iff v + k > kF.
With isotropic coupling, the filled share of the resonant shell is
    f = (kF^2 - (v-k)^2) / (4 v k), clipped to [0, 1].
Symbols: q lab momentum, K momentum relative to the ion, z distance
from the surface, kappa decay constant outside the metal.
Example: hydrogen affinity level near a free-electron metal surface.
"""
import numpy as np
from scipy import constants as const
from scipy import fft as sfft

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
MASS_RATIO = const.m_p / const.m_e
KT_PER_K = const.k / const.e / HARTREE
rng = np.random.default_rng(7)


def filled_share(v, k, kf):
    return np.clip((kf**2 - (v - k)**2) / (4 * v * k), 0.0, 1.0)


def thermal_share(v, k, mu, kt):
    low, high = (v - k)**2 / 2, (v + k)**2 / 2
    return kt / (high - low) * (np.logaddexp(0, (mu - low) / kt)
                                - np.logaddexp(0, (mu - high) / kt))


def parabola_peak(x, y):
    i = int(np.argmax(y))
    assert 0 < i < len(y) - 1, "peak must lie inside the scanned range"
    a, b, c = y[i - 1], y[i], y[i + 1]
    return x[i] + 0.5 * (a - c) / (a - 2 * b + c) * (x[1] - x[0])


# ---------- Test 1: moving resonance, propagated in the lab frame ----------
def well(y):
    return 1.6 * (np.exp(-(y - 1.5)**2 / 0.32) + np.exp(-(y + 1.5)**2 / 0.32))


def window(y):
    return np.exp(-y**2 / 0.5)


def static_response(K):
    """Density inside the resting well per unit incident wave."""
    h, edge = 0.005, 6.0
    psi = np.exp(1j * K * edge)
    slope = 1j * K * psi
    total = np.zeros(len(K))
    for n in range(int(round(2 * edge / h))):
        y = edge - n * h
        slope = slope - h / 2 * (2 * well(y) - K**2) * psi
        psi = psi - h * slope
        slope = slope - h / 2 * (2 * well(y - h) - K**2) * psi
        total += np.abs(psi)**2 * window(y - h) * h
    incident = (psi + slope / (1j * K)) / 2
    return total / np.abs(incident)**2


def moving_response(speed, q, times, length=90.0, points=240, dt=0.04):
    """Density inside the moving well for lab plane waves q, at given times.

    The full wave is the free plane wave exp(i q x - i q^2 t / 2) plus a
    scattered wave; only the latter is stored, and it is absorbed far from
    the well so that it cannot come back through the periodic box.
    """
    x = np.arange(points) * length / points
    modes = 2 * np.pi * np.fft.fftfreq(points, length / points)
    drift = np.exp(-0.5j * modes**2 * dt)
    half_back = np.exp(0.25j * modes**2 * dt)
    scattered = np.zeros((len(q), points), dtype=complex)

    def from_well(t):
        return (x - speed * t + length / 2) % length - length / 2

    def plane_wave(y, t):
        return np.exp(1j * (np.outer(q, speed * t + y)
                            - (q**2 * t / 2)[:, None]))

    record_steps = [int(round(t / dt)) for t in times]
    densities = []
    for n in range(1, max(record_steps) + 1):
        t_mid = (n - 0.5) * dt
        y = from_well(t_mid)
        kick = np.exp(-1j * well(y) * dt)
        layer = np.maximum(np.abs(y) - 20.0, 0.0) / 25.0
        near = np.flatnonzero(np.abs(y) < 5.0)
        scattered *= kick * np.exp(-0.6 * layer**2 * dt)
        scattered[:, near] += (kick[near] - 1) * plane_wave(y[near], t_mid)
        scattered = sfft.ifft(sfft.fft(scattered, axis=1) * drift, axis=1)
        if n in record_steps:
            # symmetric splitting ends with half a free step, not a full one
            now = sfft.ifft(sfft.fft(scattered, axis=1) * half_back, axis=1)
            y = from_well(n * dt)
            psi = now + plane_wave(y, n * dt)
            density = (np.abs(psi)**2 * window(y)).sum(axis=1)
            densities.append(density * length / points)
    return densities


test_speed = 1.2
t_early, t_late = 130.0, 220.0
K_fine = np.linspace(0.3, 1.5, 241)
k_res = parabola_peak(K_fine, static_response(K_fine))
q_lab = np.linspace(test_speed - 1.5, test_speed + 1.5, 120)
dens_early, dens_moving = moving_response(test_speed, q_lab, (t_early, t_late))
dens_static = static_response(np.abs(q_lab - test_speed))
early_error = np.max(np.abs(dens_early - dens_static)) / dens_static.max()
curve_error = np.max(np.abs(dens_moving - dens_static)) / dens_static.max()
left, right = q_lab < test_speed, q_lab > test_speed
q_minus = parabola_peak(q_lab[left], dens_moving[left])
q_plus = parabola_peak(q_lab[right], dens_moving[right])
# tolerances: finite run time and finite momentum spacing
assert curve_error < 0.05, (early_error, curve_error)
assert abs(q_minus - (test_speed - k_res)) < 0.02, (q_minus, k_res)
assert abs(q_plus - (test_speed + k_res)) < 0.02, (q_plus, k_res)

# ---------- Test 2: search of the Fermi ball for a resonant electron -------
radius = np.linspace(0, 1, 60)[:, None]
cosine = np.linspace(-1, 1, 41)[None, :]
open_cases = closed_cases = 0
for _ in range(2000):
    v, k, kf = rng.uniform(0.05, 2.5), rng.uniform(0.05, 2.5), rng.uniform(0.3, 1.5)
    if abs(abs(v - k) - kf) < 0.02:
        continue
    r = kf * radius
    relative = np.sqrt(np.maximum(r**2 + v**2 - 2 * r * v * cosine, 0))
    found = bool(relative.min() < k < relative.max())
    assert found == (abs(v - k) < kf), (v, k, kf)
    open_cases += found
    closed_cases += not found
assert open_cases > 100 and closed_cases > 100

# ---------- Test 3: filled share and loss condition by counting points -----
count = 20000
idx = np.arange(count) + 0.5
nz = 1 - 2 * idx / count
azimuth = np.pi * (1 + np.sqrt(5)) * idx
nxy = np.sqrt(1 - nz**2)
sphere = np.stack([nxy * np.cos(azimuth), nxy * np.sin(azimuth), nz], axis=1)
share_error = 0.0
full_cases = 0
for _ in range(300):
    v, k, kf = rng.uniform(0.05, 2), rng.uniform(0.05, 2), rng.uniform(0.3, 1.5)
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    q2 = ((v * direction + k * sphere)**2).sum(axis=1)
    counted = np.mean(q2 < kf**2)
    share_error = max(share_error, abs(counted - filled_share(v, k, kf)))
    if abs(v + k - kf) > 0.02:
        assert (counted < 1) == (v + k > kf), (v, k, kf)
        full_cases += int(counted == 1)
assert share_error < 4e-3, share_error   # finite number of points
assert full_cases > 5

# ---------- Worked example: inputs (rough values) --------------------------
fermi_ev, work_ev, affinity_ev = 12.0, 4.0, 0.75
z_nm, width_ev, temp_k, angle_deg = 0.16, 0.5, 300.0, 1.0
period_nm, lattice_ev = 0.25, 0.5
z = z_nm / BOHR_NM
image_ev = HARTREE / (4 * z)
depth_ev = affinity_ev + image_ev
level_ev = fermi_ev + work_ev - depth_ev
kF = np.sqrt(2 * fermi_ev / HARTREE)
kL = np.sqrt(2 * level_ev / HARTREE)
assert kL > kF


def ion_kev(v):
    return 0.5 * MASS_RATIO * v**2 * HARTREE / 1e3


def ion_speed(kev):
    return np.sqrt(2 * kev * 1e3 / HARTREE / MASS_RATIO)


v_floor, v_ceiling = kL - kF, kL + kF
v_best = np.sqrt(kL**2 - kF**2)
f_best = (1 - np.sqrt(1 - kF**2 / kL**2)) / 2

# ---------- Surface tunnelling weight --------------------------------------
theta = (np.arange(20000) + 0.5) * (np.pi / 2) / 20000
barrier = (fermi_ev + work_ev) / HARTREE
depth = depth_ev / HARTREE


def surface_share(v, weighted=True):
    """Filled share of the half shell of electrons heading outward."""
    s = np.sin(theta)
    bound = np.clip((kF**2 - v**2 - kL**2) / (2 * v * kL * s), -1, 1)
    occupied = 1 - np.arccos(bound) / np.pi
    weight = s.copy()
    if weighted:
        kappa = np.sqrt(2 * depth + (kL * s)**2)
        weight *= np.cos(theta)**2 * np.exp(-2 * kappa * z)
    return (occupied * weight).sum() / weight.sum()


for angle in (0.2, 0.8, 1.3):     # wave matching at the step barrier
    k_perp = kL * np.cos(angle)
    kap = np.sqrt(2 * depth + (kL * np.sin(angle))**2)
    matching = np.array([[1, -1], [-1j * k_perp, kap]], dtype=complex)
    refl, trans = np.linalg.solve(matching, np.array([-1, -1j * k_perp]))
    assert abs(abs(trans)**2 - 2 * k_perp**2 / barrier) < 1e-10

for v in (0.1, 0.3, 0.9, 1.6):    # half shell without weight
    assert abs(surface_share(v, False) - filled_share(v, kL, kF)) < 1e-4
assert surface_share(0.99 * v_floor) == 0 < surface_share(1.01 * v_floor)
assert surface_share(1.01 * v_ceiling) == 0 < surface_share(0.99 * v_ceiling)

# ---------- Best speed from direct integration -----------------------------
v_scan = np.linspace(0.5 * v_best, 1.5 * v_best, 301)
f_scan = np.array([surface_share(v, False) for v in v_scan])
assert abs(v_scan[f_scan.argmax()] - v_best) < 0.01
assert abs(f_scan.max() - f_best) < 1e-4
assert abs(ion_kev(v_best) * 1e3 / (MASS_RATIO * (level_ev - fermi_ev)) - 1) < 1e-9
v_all = np.linspace(v_floor, v_ceiling, 800)
w_all = np.array([surface_share(v) for v in v_all])
v_best_w = v_all[w_all.argmax()]

# ---------- Temperature ----------------------------------------------------
kt, mu = KT_PER_K * temp_k, fermi_ev / HARTREE
c_mid = -1 + (np.arange(200000) + 0.5) * 1e-5
v_two = ion_speed(2.0)
for v in (v_floor, v_two, 1.5):
    energy = (v**2 + kL**2) / 2 + v * kL * c_mid
    direct = np.mean(0.5 * (1 - np.tanh((energy - mu) / (2 * kt))))
    assert abs(direct - thermal_share(v, kL, mu, kt)) < 1e-6

# ---------- Level width: Lorentzian average over band energies -------------
u = (np.arange(200000) + 0.5) / 200000
eps = (level_ev + width_ev / 2 * np.tan(np.pi * (u - 0.5))) / HARTREE
eps = eps[eps > 0]


def broadened_share(v):
    return filled_share(v, np.sqrt(2 * eps), kF).mean()


# ---------- Other neglected effects ----------------------------------------
speed_unit = const.physical_constants["atomic unit of velocity"][0]
nm_per_fs = v_two * speed_unit * 1e-6
life_fs = const.hbar / (width_ev * const.e) * 1e15
normal_nm = nm_per_fs * np.sin(np.radians(angle_deg)) * life_fs
drift_ev = image_ev / z_nm * normal_nm
omega_s = np.sqrt(4 * kF**3 / (3 * np.pi)) / np.sqrt(2)
k_bare = np.sqrt(2 * (level_ev + image_ev) / HARTREE)
G = 2 * np.pi / (period_nm / BOHR_NM)
mixing = (lattice_ev / (G**2 / 2 * HARTREE))**2

# ---------- Output ---------------------------------------------------------
print("MOVING-WELL TEST (atomic units)")
print(f"well speed v = {test_speed:.2f}; static resonance k = {k_res:.3f}")
print(f"lab response peaks q = {q_minus:.3f} and {q_plus:.3f}")
print(f"predicted v-k = {test_speed-k_res:.3f}, v+k = {test_speed+k_res:.3f}")
print(f"largest curve difference / peak at t = {t_early:.0f}: {early_error:.4f}")
print(f"largest curve difference / peak at t = {t_late:.0f}: {curve_error:.4f}")
print(f"Fermi-ball search: {open_cases} open, {closed_cases} closed cases")
print(f"largest error of filled share by counting = {share_error:.5f}")
print("EXAMPLE INPUTS (rough)")
print(f"Fermi energy = {fermi_ev:.1f} eV; work function = {work_ev:.1f} eV")
print(f"affinity = {affinity_ev:.2f} eV; distance = {z_nm:.2f} nm")
print(f"level width = {width_ev:.1f} eV; temperature = {temp_k:.0f} K")
print(f"grazing angle = {angle_deg:.1f} deg")
print(f"lattice period = {period_nm:.2f} nm; potential = {lattice_ev:.1f} eV")
print("EXAMPLE RESULTS")
print(f"image shift = {image_ev:.3f} eV")
print(f"level below vacuum = {depth_ev:.3f} eV")
print(f"level above band bottom = {level_ev:.3f} eV")
print(f"level above Fermi energy = {level_ev-fermi_ev:.3f} eV")
print(f"kF = {kF:.4f} a.u.; k = {kL:.4f} a.u.")
print(f"floor: v = {v_floor:.4f} a.u., ion energy = {ion_kev(v_floor)*1e3:.1f} eV")
print(f"ceiling: v = {v_ceiling:.4f} a.u., ion energy = {ion_kev(v_ceiling):.1f} keV")
print(f"best: v = {v_best:.4f} a.u., ion energy = {ion_kev(v_best):.3f} keV")
print(f"filled share at best speed = {f_best:.4f}")
print("ion energy keV | v a.u. | |v-k| a.u. | f | f tunnelling | f broadened")
for kev in (0.02, 2.0, 50.0, 100.0):
    v = ion_speed(kev)
    print(f"{kev:7.2f} | {v:.4f} | {abs(v-kL):.4f} | {filled_share(v,kL,kF):.4f}"
          f" | {surface_share(v):.2e} | {broadened_share(v):.4f}")
print("NEGLECTED EFFECTS")
print(f"tunnelling-weighted best energy = {ion_kev(v_best_w):.2f} keV")
print(f"tunnelling-weighted share there = {w_all.max():.4f}")
print(f"thermal energy = {kt*HARTREE:.4f} eV")
print(f"thermal share at the floor = {thermal_share(v_floor,kL,mu,kt):.4f}")
shift_t = thermal_share(v_two, kL, mu, kt) - filled_share(v_two, kL, kF)
print(f"thermal change of share at 2 keV = {shift_t:.1e}")
print(f"level lifetime = {life_fs:.2f} fs; speed at 2 keV = {nm_per_fs:.3f} nm/fs")
print(f"normal travel per lifetime, no image pull = {normal_nm:.4f} nm")
print(f"level drift over that travel = {drift_ev:.3f} eV")
print(f"surface plasmon energy = {omega_s*HARTREE:.2f} eV")
print(f"speed ratio v/(2 z omega_s) at 2 keV = {v_two/(2*z*omega_s):.3f}")
print(f"speed ratio v/(2 z omega_s) at ceiling = {v_ceiling/(2*z*omega_s):.3f}")
print(f"ceiling without image shift = {ion_kev(k_bare+kF):.1f} keV")
print(f"lattice mixing weight at q = 0: {mixing:.1e}")
print(f"electron/ion mass ratio = {1/MASS_RATIO:.2e}")
print("ALL CHECKS PASSED")
```

It prints:

```
MOVING-WELL TEST (atomic units)
well speed v = 1.20; static resonance k = 1.023
lab response peaks q = 0.178 and 2.222
predicted v-k = 0.177, v+k = 2.223
largest curve difference / peak at t = 130: 0.0509
largest curve difference / peak at t = 220: 0.0042
Fermi-ball search: 1153 open, 807 closed cases
largest error of filled share by counting = 0.00053
EXAMPLE INPUTS (rough)
Fermi energy = 12.0 eV; work function = 4.0 eV
affinity = 0.75 eV; distance = 0.16 nm
level width = 0.5 eV; temperature = 300 K
grazing angle = 1.0 deg
lattice period = 0.25 nm; potential = 0.5 eV
EXAMPLE RESULTS
image shift = 2.250 eV
level below vacuum = 3.000 eV
level above band bottom = 13.000 eV
level above Fermi energy = 1.000 eV
kF = 0.9391 a.u.; k = 0.9775 a.u.
floor: v = 0.0383 a.u., ion energy = 36.7 eV
ceiling: v = 1.9166 a.u., ion energy = 91.8 keV
best: v = 0.2711 a.u., ion energy = 1.836 keV
filled share at best speed = 0.3613
ion energy keV | v a.u. | |v-k| a.u. | f | f tunnelling | f broadened
   0.02 | 0.0283 | 0.9492 | 0.0000 | 0.00e+00 | 0.0890
   2.00 | 0.2829 | 0.6945 | 0.3612 | 1.85e-01 | 0.3630
  50.00 | 1.4147 | 0.4372 | 0.1249 | 7.64e-03 | 0.1236
 100.00 | 2.0007 | 1.0232 | 0.0000 | 0.00e+00 | 0.0007
NEGLECTED EFFECTS
tunnelling-weighted best energy = 1.84 keV
tunnelling-weighted share there = 0.1851
thermal energy = 0.0259 eV
thermal share at the floor = 0.0088
thermal change of share at 2 keV = -1.1e-16
level lifetime = 1.32 fs; speed at 2 keV = 0.619 nm/fs
normal travel per lifetime, no image pull = 0.0142 nm
level drift over that travel = 0.200 eV
surface plasmon energy = 11.41 eV
speed ratio v/(2 z omega_s) at 2 keV = 0.112
speed ratio v/(2 z omega_s) at ceiling = 0.756
ceiling without image shift = 99.7 keV
lattice mixing weight at q = 0: 4.3e-04
electron/ion mass ratio = 5.45e-04
ALL CHECKS PASSED
```
